# Why a −1/4 Slope Does Not Identify the Oxygen Vacancy Charge

**Q:** I annealed an oxide film at one temperature under several oxygen pressures $P$, and the electron density follows $n=CP^{-1/4}$. I would like to conclude that each oxygen vacancy has given up one electron. What does that conclusion assume?

**A:** It assumes a particular charge balance as well as a charge state. Let $V_1$ and $V_2$ be the concentrations of vacancies with charge $+e$ and $+2e$ relative to the perfect crystal. Removing an oxygen atom leaves two electrons behind. A singly ionized vacancy keeps one of them and a doubly ionized vacancy keeps neither:

$$\mathrm{O_{lattice}}\rightleftharpoons V_1+e^-+\tfrac12\mathrm{O_2},\qquad
\mathrm{O_{lattice}}\rightleftharpoons V_2+2e^-+\tfrac12\mathrm{O_2}.$$

I assume that $n$ is measured at the annealing temperature, that the film interior is in equilibrium with the gas, that the gas is ideal, and that defects and electrons are dilute. The first condition matters because electrons can return to the vacancies on cooling, which may change $n$ greatly even if the oxygen content is frozen in. Each concentration $c$ then has a chemical potential $\mu_c^0+kT\ln c$, with $c$ measured in a fixed unit, and half an oxygen molecule contributes a constant plus $\frac12kT\ln P$. The chemical potential of lattice oxygen is practically constant, because few sites are empty. At equilibrium the chemical potentials on the two sides of a reaction are equal. For the first reaction this gives

$$kT\left(\ln V_1+\ln n+\tfrac12\ln P\right)=\text{constant}.$$

In the second reaction $\ln n$ appears twice. Exponentiating both conditions gives

$$V_1nP^{1/2}=K_1,\qquad V_2n^2P^{1/2}=K_2 .$$

$K_1$ and $K_2$ depend on temperature but not on pressure. These are two equations for three unknowns, $V_1$, $V_2$ and $n$. Charge neutrality supplies the third, and acceptors enter through it.

**Q:** How does my conclusion follow from the first reaction?

**A:** Suppose that singly ionized vacancies and electrons are the only important charges. Neutrality then says $V_1=n$, and substitution gives

$$n^2P^{1/2}=K_1\quad\Longrightarrow\quad n=K_1^{1/2}P^{-1/4}.$$

I will call this reading S. The square arises because the reaction creates two things, a vacancy and an electron, and both concentrations vary together. Neutral vacancies carry no charge and do not enter this balance, so the slope cannot show whether some vacancies have released no electron at all. Your conclusion about each vacancy also assumes that these are few.

**Q:** Doubly ionized vacancies should then give a different power, since they release two electrons.

**A:** They do if nothing else carries charge. Neutrality is then $n=2V_2$, so $V_2=n/2$ and

$$\frac n2\,n^2P^{1/2}=K_2\quad\Longrightarrow\quad n=(2K_2)^{1/3}P^{-1/6}.$$

Now add acceptors of fixed concentration $A$, each with charge $-e$. With only doubly ionized vacancies on the positive side, neutrality is $n+A=2V_2$. If $n\ll A$, then $V_2\simeq A/2$: the acceptors pin the vacancy concentration. Mass action becomes

$$\frac A2\,n^2P^{1/2}=K_2\quad\Longrightarrow\quad
n=\left(\frac{2K_2}{A}\right)^{1/2}P^{-1/4}.$$

This is reading D. The square now comes from the two electrons released by one vacancy, while the vacancy factor is nearly constant. In S, one electron factor and one vacancy factor vary. In both cases $P^{1/2}$ is balanced by two powers of $n$. The exponent counts the factors that vary, and two different reactions give the same count.

**Q:** Could the height of the line decide, even if its slope cannot?

**A:** Only with further knowledge. The measured height is $C$. S interprets it as $K_1=C^2$, and D as $K_2=AC^2/2$. With these choices the two limiting laws predict the same $n$ at every pressure, so no statistical treatment of such data can prefer one of them. This remains true if $A$ is known, as long as $K_2$ is free. An independent value of $K_1$ or $K_2$ would help. So would finding $n$ larger than a known $A$, because D requires $n\ll A$.

**Q:** You used extreme cases. What slope follows when both vacancy charges, acceptors and holes are present?

**A:** Let $h=n_i^2/n$ be the hole density, where $n_i$ is the intrinsic density. Full neutrality is

$$n+A=h+V_1+2V_2 .$$

At fixed temperature, mass action gives the changes

$$dV_1=-V_1\left(d\ln n+\tfrac12d\ln P\right),$$
$$dV_2=-V_2\left(2\,d\ln n+\tfrac12d\ln P\right),$$

and $dh=-h\,d\ln n$, while $dn=n\,d\ln n$ and $dA=0$. Differentiating neutrality and collecting the terms in $d\ln n$ on the left gives

$$(n+h+V_1+4V_2)\,d\ln n=-\tfrac12(V_1+2V_2)\,d\ln P.$$

Define the vacancy charge density, in units of $e$, as $Q=V_1+2V_2$. Since $V_1+4V_2=2Q-V_1$, the local slope is

$$m=\frac{d\ln n}{d\ln P}
=-\frac{Q}{2(2Q+n+h-V_1)}
=-\frac14\,\frac{1}{1+(n+h-V_1)/(2Q)} .$$

Within this model the slope is exactly $-1/4$ if and only if $V_1=n+h$. It is close to $-1/4$ whenever the mismatch $n+h-V_1$ is small beside $2Q$.

S without holes has $V_1=n$, so the mismatch vanishes. D has $V_1=0$ and a mismatch $n$, but $Q\simeq A$ is much larger. D is therefore a limiting law.

The same formula gives two contrasting limits. Undoped doubly ionized vacancies have $Q=n$, $V_1=0$ and $h=0$, so $m=-\frac14/(1+\frac12)=-1/6$. If acceptors pin singly ionized vacancies, then $Q=V_1\simeq A$ while $n$ and $h$ are small, so $m=-\frac14/(1-\frac12)=-1/2$. Pinning by itself does not produce $-1/4$; it must act on the doubly ionized state.

**Q:** If I extend the pressure range far enough, must a mixture of charge states bend the line?

**A:** No. Leave out holes and put the mass-action expressions into neutrality:

$$n+A=\frac{K_1}{nP^{1/2}}+\frac{2K_2}{n^2P^{1/2}}
=\frac{K_1}{n^2P^{1/2}}(n+N^*),\qquad N^*=\frac{2K_2}{K_1}.$$

If $A=N^*$, the factor $n+A$ cancels from both sides and leaves

$$n=K_1^{1/2}P^{-1/4}$$

at every pressure to which this model applies. Substitution into $V_1=K_1/(nP^{1/2})$ gives $V_1=n$, and neutrality then gives $2V_2=A$. The doubly ionized vacancies carry most of the positive charge when $n<A$, and the singly ionized ones when $n>A$. The majority changes without any bend in $n(P)$.

This tuned case needs a coincidence between $A$ and $N^*$, and $N^*$ depends on temperature. It nevertheless shows that a long straight line at one temperature does not establish a single charge state.

**Q:** What sets $N^*$ physically?

**A:** The energy $E_2$ needed to move the remaining electron from a singly ionized vacancy to the conduction band. Let $\mu$ be the electron chemical potential measured from the band edge. The occupied level lies at $-E_2$ and has two spin states, while the empty level has one state. If ionization does not change the vibrational entropy, the ratio of statistical weights is

$$\frac{V_1}{V_2}=2e^{(E_2+\mu)/kT}.$$

For a parabolic band of effective mass $m^*$ and dilute electrons, $n=N_ce^{\mu/kT}$, with

$$N_c=\frac{1}{2\pi^2}\left(\frac{2m^*}{\hbar^2}\right)^{3/2}
\int_0^\infty E^{1/2}e^{-E/kT}dE
=2\left(\frac{m^*kT}{2\pi\hbar^2}\right)^{3/2}.$$

The integral equals $\frac{\sqrt\pi}{2}(kT)^{3/2}$. Dividing the two mass-action laws gives $K_2/K_1=V_2n/V_1$, in which $\mu$ cancels:

$$N^*=\frac{2V_2n}{V_1}=N_ce^{-E_2/kT}.$$

The singly ionized share of the vacancy charge is

$$\frac{V_1}{V_1+2V_2}=\frac{n}{n+N^*}.$$

A deep level, for which $N^*\ll n$, permits S if also $A\ll n$. A shallow level, for which $N^*\gg n$, permits D if also $n\ll A$.

**Q:** Please put numbers into both readings.

**A:** Take a 500 nm film at 1250 K, where $kT=0.1077$ eV. Let $n_0=10^{17}\ \mathrm{cm^{-3}}$ at $P_0=10^{-12}$ Torr, or $1.33\times10^{-10}$ Pa. Such an oxygen pressure is set by a buffered gas mixture, not by pumping. Let the pressure run from $10^{-14}$ to $10^{-10}$ Torr. For D take $A=10^{19}\ \mathrm{cm^{-3}}$; for S take $A=0$.

S needs

$$K_1=n_0^2P_0^{1/2}=10^{34}\times10^{-6}
=10^{28}\ \mathrm{cm^{-6}\,Torr^{1/2}}.$$

For D, I keep the small electron term in neutrality, so that $V_2=(A+n_0)/2=5.05\times10^{18}\ \mathrm{cm^{-3}}$ and

$$K_2=V_2n_0^2P_0^{1/2}
=5.05\times10^{46}\ \mathrm{cm^{-9}\,Torr^{1/2}}.$$

At the low-pressure end, S gives $n=3.16\times10^{17}$ and D gives $3.13\times10^{17}\ \mathrm{cm^{-3}}$. At the high-pressure end both give about $3.2\times10^{16}$. Their largest difference in the window is 1.0% of the S value. The fitted slopes are $-0.2500$ and $-0.2486$. The vacancy concentrations at the anchor pressure differ by a factor of about fifty, yet the electron records nearly coincide.

The tuned mixture with the same $A$ uses $K_1=10^{28}$ and $K_2=AK_1/2=5\times10^{46}$ in the units above. It reproduces the S line while containing $V_1=10^{17}$ and $V_2=5\times10^{18}\ \mathrm{cm^{-3}}$ at the anchor.

**Q:** Could I use the slight difference in slope, or look for the bend in D?

**A:** The slope difference is 0.0014, and small neglected effects can exceed it. With a rough gap of 2.5 eV and effective masses of three electron masses for both carriers, $n_i=1.0\times10^{16}\ \mathrm{cm^{-3}}$. Holes then change the fitted slope of S to $-0.2455$, which is further from $-1/4$ than D is.

The bend occurs when $n$ is no longer small beside $A$. D obeys $n^2(n+A)=2K_2P^{-1/2}$. Setting $n=A$ gives $2A^3=2K_2P^{-1/2}$, so

$$P=\left(\frac{K_2}{A^3}\right)^2=2.6\times10^{-21}\ \mathrm{Torr}.$$

There $Q=2A$ and the mismatch is $A$, so the slope is $-\frac14/(1+\frac14)=-0.20$, on its way to $-1/6$. For these parameters the bend lies more than six decades below the window. A larger $n/A$ would bring it closer.

At high pressure the readings separate through holes. In S, neutrality is $n=V_1+h$, hence $n^2=K_1P^{-1/2}+n_i^2$, and $n$ flattens towards $n_i$. At $10^{-4}$ Torr the calculated slope is $-0.002$ for S and $-0.249$ for D. In D, acceptors still dominate the negative charge, so holes barely disturb the pinning. This test needs the electron density itself, because the total conductivity also contains the holes.

**Q:** Would the activation energy of $n$ settle the matter?

**A:** Not by itself. Near the chosen temperature write $K_j\propto e^{-H_j/kT}$, with $H_j$ the reaction enthalpy. At fixed pressure and fixed $A$, the square roots give

$$n_S\propto e^{-H_1/2kT},\qquad n_D\propto e^{-H_2/2kT}.$$

An observed activation energy of 2.5 eV means $H_1=5$ eV in S and $H_2\simeq5$ eV in D. With 5 eV put in, the calculated values are 2.50 and 2.49 eV. The small reduction in D comes from the finite $n/A$: differentiating $n^2(n+A)\propto K_2$ gives $2+n/(n+A)$ in place of 2. The measurement decides only if one of the enthalpies is known separately.

**Q:** Then which experiment should I do?

**A:** Change the acceptor concentration, holding temperature and oxygen pressure fixed. In D, $n\propto A^{-1/2}$. Adding $3\times10^{19}\ \mathrm{cm^{-3}}$ acceptors raises $A$ by a factor of four and reduces $n$ to 0.502 of its former value if interactions between defects are neglected. The slope stays at $-0.25$. This law needs all the pinning charge to be fixed. Cation vacancies in Schottky equilibrium with the oxygen vacancies would also pin $V_2$ and give a slope near $-1/4$, but they retreat as acceptors are added: starting from the same $V_2$, the same doping would reduce $n$ to about 0.55 of its former value.

In S the added acceptors exceed the electrons and pin $V_1$. Then $n\simeq K_1/(AP^{1/2})$, which is $10^{34}/(3\times10^{19})=3.3\times10^{14}\ \mathrm{cm^{-3}}$. The density falls to 0.0033 of its former value and the slope becomes $-1/2$.

Two conditions belong to the S prediction. First, the second ionization must remain negligible at the new, much lower $n$. If $N^*$ is no longer small beside that $n$, doubly ionized vacancies appear, the drop is smaller and the slope is less steep. For example, if the remaining electron of a singly ionized vacancy is bound by 1.62 eV, $n$ falls to 0.0053 of its former value and the slope is only $-0.36$. Secondly, $h=n_i^2/n$ is now about $3\times10^{17}\ \mathrm{cm^{-3}}$. That is only 1% of the acceptor charge, so it hardly alters $n$, but holes outnumber electrons and a conductivity measurement would no longer follow $n$.

**Q:** Does this test also recognize the tuned mixture?

**A:** It separates the mixture from S but not from D. After the same doping the mixture has $n/n_0=0.501$ and slope $-0.2505$, practically the response of D.

The oxygen lost per added electron separates those two. In D, $2V_2=n+A$, so $dV_2/dn=1/2$. This value needs $N^*\gg A$, not only $N^*\gg n$: for $n$ small beside both $A$ and $N^*$, $V_1\simeq An/N^*$ and $V_1+V_2=(Q+V_1)/2$, so the ratio is about $\frac12(1+A/N^*)$. With $E_2=0.38$ eV and the $N_c$ used below, where 99% of the vacancy charge is doubly ionized, it is already 0.66. In S, $V_1=n$, so the ratio is 1. In the tuned mixture, $V_1=n$ and $V_2=A/2$ is constant, so the ratio is again 1, although about 98% of its vacancies at the anchor are doubly ionized. Oxygen loss alone therefore does not reveal the majority charge state. The doping response and the oxygen loss together distinguish these three cases.

The second measurement also counts neutral vacancies, which I assume are few: they add to the oxygen loss but release no electrons. It is demanding as well. Across the window the vacancy concentration changes by about $2.8\times10^{17}\ \mathrm{cm^{-3}}$ in S and $1.4\times10^{17}$ in D. An oxide has roughly $5\times10^{22}$ oxygen sites per $\mathrm{cm^3}$, so these are changes of a few parts per million.

**Q:** Can knowledge of the defect level replace these experiments?

**A:** It can exclude a reading. With $m^*$ equal to three electron masses, $N_c=1.1\times10^{21}\ \mathrm{cm^{-3}}$. Ask that at least 99% of the vacancy charge be in the stated form throughout the window. S is most endangered at the lowest $n$, where it needs $N^*<n/99$, or

$$E_2>kT\ln\frac{99N_c}{n}=1.62\ \mathrm{eV}.$$

D is most endangered at the highest $n$. It needs $N^*>99n$, or $E_2<0.38$ eV. The tuned condition $N^*=A$ requires

$$E_2=kT\ln(N_c/A)=0.51\ \mathrm{eV}.$$

These are ionization energies at the annealing temperature. For this example, a level known to be shallow would rule out S without any further slope measurement.

**Q:** How close is the example to a real film?

**A:** The parameters are rough values in the regime of acceptor-containing strontium titanate at high temperature. Its vacancies are expected to be doubly ionized there, which favours D; the purely singly ionized reading is a hypothetical comparison for that material. A further complication arises if conductivity is measured in place of $n$, because mobile vacancies also conduct. With diffusivity $D_V$ and electron mobility $\mu_n$, the Einstein relation gives the vacancy mobility $2eD_V/kT$, and in D

$$\frac{\sigma_{\rm ion}}{\sigma_{\rm el}}
=\frac{2V_2\,(2eD_V/kT)}{n\mu_n}.$$

For rough values $D_V=10^{-5}\ \mathrm{cm^2/s}$ and $\mu_n=0.5\ \mathrm{cm^2/Vs}$, this is 0.12 at $10^{-10}$ Torr. This ionic part alone would make an electron density inferred from total conductivity 12% too high there. Holes, with $h/n\simeq0.1$ at that pressure, would add to the error. The ionic ratio varies as $1/n$ when $V_2$ is pinned, so its error is only about 1% at the other end of the window, and the apparent line is too flat. These percentages are proportional to $D_V$, and $10^{-5}\ \mathrm{cm^2/s}$ is a low estimate for strontium titanate at this temperature. With $10^{-4}\ \mathrm{cm^2/s}$ the ratio would be 1.2 at $10^{-10}$ Torr and 0.12 at $10^{-14}$ Torr, and total conductivity would not follow $n$.

**Q:** Do interactions between the defects spoil the pinned law?

**A:** In this example they mainly move its height. Suppose that an acceptor binds a vacancy on any of its six neighbouring oxygen sites with a rough energy $B=0.3$ eV. With three oxygen sites per cell and $N_{\rm cell}=1.7\times10^{22}\ \mathrm{cm^{-3}}$ cells, the fraction of acceptors in pairs is about $b=6V_2e^{B/kT}/(3N_{\rm cell})\simeq0.01$. A pair has charge $+e$ where the free acceptor had $-e$, so neutrality for $n\ll A$ becomes $2V_2\simeq A(1-2b)$ for the free vacancies. Since $n\propto V_2^{-1/2}$, $n$ rises by the fraction $b$. The full calculation gives a rise of 0.9% in D and leaves the slope at $-0.249$. For the Coulomb attraction, linear screening in Gaussian units gives the length

$$\lambda=\left(\frac{\epsilon kT}{4\pi e^2\sum_i z_i^2c_i}\right)^{1/2},$$

where $z_ie$ and $c_i$ are the charges and concentrations. With $\epsilon=70$, $\lambda=3.7$ nm in D. Screening lowers the energy of a charge $ze$ by $z^2e^2/(2\epsilon\lambda)$. One vacancy and two electrons have $\sum z^2=4+1+1=6$, so $n^2$ rises by $\exp[6e^2/(2\epsilon\lambda kT)]$ at fixed $V_2$, and $n$ by the square root of that factor, about 8%. The sum includes the acceptors as if they could rearrange, and $\lambda$ is comparable with the spacing of the ions, so this is an estimate of size. The sum under the root is dominated by pinned charges, so the shift is nearly independent of pressure. Pairing and screening both grow with $A$, however, so they do affect the doping test: with these estimates the fourfold increase of $A$ in D reduces $n$ to about 0.55 of its former value instead of 0.502. That is still far from the drop predicted by S, where the same effects raise the final density by only about a tenth.

Film thickness matters more for S. Its screening length reaches 81 nm at the high-pressure end, so charged layers at the two surfaces could occupy an appreciable part of 500 nm, and bulk neutrality is then doubtful. In D the screening length is only a few nanometres, so the interior is better protected, but electrons gathered at positively charged surfaces can still rival the interior. With immobile acceptors, at the anchor pressure, the two surfaces add about a quarter to the film's electrons for a surface potential of $3kT/e$ and more than double them for $5kT/e$, or 0.54 V.

**Q:** May I apply all this to an amorphous oxide film grown at different oxygen pressures?

**A:** Not without showing that it reached equilibrium with the gas. The slopes came from equal chemical potentials, while a film deposited at low temperature can retain a composition set by growth kinetics. Common amorphous oxide semiconductors would also crystallize well below 1250 K. A slope measured against deposition pressure may have another origin altogether. For an equilibrated film, $-1/4$ constrains the charge balance, and the charge state must come from additional evidence. The numerical output lists the values for the three readings.

## Computed values

```
temperature: 1250 K
thermal energy kT: 0.1077 eV
anchor pressure: 1e-12 Torr
anchor pressure converted: 1.333e-10 Pa
anchor electron density: 1e+17 cm^-3
acceptors A in D and tuned: 1e+19 cm^-3
K1 in S and tuned: 1e+28 cm^-6 Torr^0.5
K2 in D: 5.05e+46 cm^-9 Torr^0.5
K2 in tuned: 5e+46 cm^-9 Torr^0.5
acceptors added in doping test: 3e+19 cm^-3
S: n at 1e-14, 1e-12, 1e-10 Torr = 3.162e+17, 1e+17, 3.162e+16 cm^-3
S: fitted slope = -0.25000; V1, V2 at anchor = 1e+17, 0 cm^-3
S: oxygen atoms lost per added electron = 1.0000
S: after added acceptors n/n0 = 0.003333, slope = -0.5000
D: n at 1e-14, 1e-12, 1e-10 Torr = 3.129e+17, 1e+17, 3.173e+16 cm^-3
D: fitted slope = -0.24857; V1, V2 at anchor = 0, 5.05e+18 cm^-3
D: oxygen atoms lost per added electron = 0.5000
D: after added acceptors n/n0 = 0.5022, slope = -0.2498
tuned: n at 1e-14, 1e-12, 1e-10 Torr = 3.162e+17, 1e+17, 3.162e+16 cm^-3
tuned: fitted slope = -0.25000; V1, V2 at anchor = 1e+17, 5e+18 cm^-3
tuned: oxygen atoms lost per added electron = 1.0000
tuned: after added acceptors n/n0 = 0.5009, slope = -0.2505
largest D-S density difference in window: 1.038 %
assumed reaction enthalpy: 5 eV
S apparent activation energy of n: 2.5 eV
D apparent activation energy of n: 2.488 eV
D pressure where n = A: 2.55e-21 Torr
D slope there: -0.2
rough effective mass: 3 electron masses
band density Nc: 1.109e+21 cm^-3
E2 for tuned A = N*: 0.5072 eV
S needs E2 above, for 99% single charge share: 1.622 eV
D needs E2 below, for 99% double charge share: 0.3843 eV
rough high-temperature gap: 2.5 eV
intrinsic density: 1.012e+16 cm^-3
S with holes: n change at 1e-10 Torr = 5 %, fit = -0.2455, slope at 1e-4 Torr = -0.0024
D with holes: n change at 1e-10 Torr = 0.0161 %, fit = -0.2486, slope at 1e-4 Torr = -0.2487
degeneracy correction n/(sqrt(8) Nc), largest n: 0.0001008
rough pair binding energy: 0.3 eV
pairing change of n in D: 0.935 %
D slope with pairing: -0.2488
rough relative permittivity: 70
film thickness: 500 nm
D screening length: 3.708 nm
S longest screening length: 81.17 nm
Coulomb estimate of n change in D: 8.031 %
rough vacancy diffusivity: 1e-05 cm2/s
rough electron mobility: 0.5 cm2/Vs
D ionic/electronic conductivity at 1e-10 Torr: 0.1178
```
